# Klein step and superradiant reflection of spin-0 particles

A Klein–Gordon wave of energy $E$ that meets a sharp step of potential energy $V_0>E+mc^2$, with $V_0\neq 2E$, is reflected with more current than it brought in. The excess is balanced by a wave of opposite charge that travels into the step. Both statements follow from the four premises below.

## 1. Premises and conventions

We use SI units. The particle has spin 0, mass $m>0$ and charge $Q$. Its energy $E$ includes the rest energy $mc^2$, and stationary states have the time dependence $e^{-iEt/\hbar}$.

**P1. Field equation.** The particle is described by a complex, unquantised field $\Psi(x,t)$ that does not depend on $y$ or $z$. The field is minimally coupled to an electrostatic potential $\phi(x)$, and the vector potential is zero. With the potential energy $V=Q\phi$, the Klein–Gordon equation is

$$
\left(i\hbar\,\partial_t-V\right)^2\Psi=-\hbar^2c^2\,\partial_x^2\Psi+m^2c^4\,\Psi . \tag{1}
$$

**P2. Sharp, prescribed step.** The potential is static, and the field $\Psi$ does not act back on it. Its form is

$$
V(x)=\begin{cases}0, & x<0,\\ V_0>0, & x>0.\end{cases}
$$

**P3. Incident wave.** A wave of energy $E>mc^2$, and hence of kinetic energy $K=E-mc^2>0$, arrives from the left. The stationary solution is bounded on the whole line.

**P4. Nothing arrives from the right.** For $x>0$ the solution contains no wave whose group velocity points towards the step.

These premises are the range of validity of every result on this page.

## 2. The conserved current

Reflection and transmission coefficients are ratios of currents, so we first need the current that Eq. (1) conserves. Because $V$ does not depend on time, expanding the square gives

$$
-\hbar^2\partial_t^2\Psi-2i\hbar V\,\partial_t\Psi+V^2\Psi=-\hbar^2c^2\,\partial_x^2\Psi+m^2c^4\,\Psi .
$$

Multiply by $\Psi^*$ and take the imaginary part. The terms $V^2|\Psi|^2$ and $m^2c^4|\Psi|^2$ are real and drop out. For the second derivatives use $\operatorname{Im}(\Psi^*\partial_t^2\Psi)=\partial_t\operatorname{Im}(\Psi^*\partial_t\Psi)$, which holds because $|\partial_t\Psi|^2$ is real, and the same identity in $x$. For the first derivative use $2\operatorname{Re}(\Psi^*\partial_t\Psi)=\partial_t|\Psi|^2$. The result is

$$
-\hbar^2\,\partial_t\operatorname{Im}(\Psi^*\partial_t\Psi)-\hbar V\,\partial_t|\Psi|^2=-\hbar^2c^2\,\partial_x\operatorname{Im}(\Psi^*\partial_x\Psi).
$$

Division by $\hbar mc^2$ turns this into the continuity equation $\partial_t\rho+\partial_xj=0$, with

$$
\rho=\frac{1}{mc^2}\operatorname{Re}\!\left[\Psi^*\left(i\hbar\,\partial_t-V\right)\Psi\right],\qquad
j=\frac{\hbar}{m}\operatorname{Im}\!\left(\Psi^*\partial_x\Psi\right). \tag{2}
$$

For a stationary state $\Psi=\psi(x)\,e^{-iEt/\hbar}$ these become

$$
\rho=\frac{E-V(x)}{mc^2}\,|\psi|^2,\qquad j=\frac{\hbar}{m}\operatorname{Im}\!\left(\psi^*\psi'\right). \tag{3}
$$

The density has the sign of $E-V$. It is negative where the potential energy exceeds $E$, so it cannot be a probability density. We read $Q\rho$ as the charge density and $Qj$ as the electric current density. A region with $\rho<0$ then holds charge of the sign opposite to that of the incident particle.

## 3. Stationary solutions and matching

Inserting $\Psi=\psi(x)\,e^{-iEt/\hbar}$ into Eq. (1) gives

$$
\psi''=-\frac{[E-V(x)]^2-m^2c^4}{\hbar^2c^2}\,\psi . \tag{4}
$$

The right-hand side is bounded, by P2 and P3. A jump in $\psi'$ would put a delta function into $\psi''$, and a jump in $\psi$ would put the derivative of a delta function there. A bounded right-hand side contains neither, so **$\psi$ and $\psi'$ are continuous at $x=0$**.

On each side of the step the coefficient in Eq. (4) is constant, and the solutions are exponentials. Their wave numbers, $k$ on the left and $q$ on the right, satisfy

$$
\hbar^2c^2k^2=E^2-m^2c^4,\qquad \hbar^2c^2q^2=(E-V_0)^2-m^2c^4 . \tag{5}
$$

By P3, $k$ is real and nonzero, and we take $k>0$. On the right, P3 and P4 remove one of the two independent solutions, as Section 4 shows. We let $q$ denote the root that is kept. With the incident amplitude set to 1,

$$
\psi(x)=\begin{cases}e^{ikx}+r\,e^{-ikx}, & x<0,\\ \tau\,e^{iqx}, & x>0.\end{cases} \tag{6}
$$

## 4. Choosing the root $q$

### Real $q$

Equation (5) gives a real, nonzero $q$ when $|E-V_0|>mc^2$. Differentiating its second relation with respect to $q$ gives $\hbar^2c^2q=(E-V_0)\,dE/dq$, and the first relation is treated in the same way. The group velocities of $e^{ikx}$ and $e^{iqx}$ are therefore

$$
v_k=\frac1\hbar\frac{dE}{dk}=\frac{\hbar c^2k}{E},\qquad
v_q=\frac1\hbar\frac{dE}{dq}=\frac{\hbar c^2q}{E-V_0}. \tag{7}
$$

By Eq. (5), both are smaller than $c$ in magnitude. Since $v_k>0$, the wave $e^{ikx}$ is the incident one and $e^{-ikx}$ is the reflected one.

Premise P4 requires $v_q>0$, so **$q$ must have the sign of $E-V_0$**. For $V_0<E-mc^2$ this is the positive root. For $V_0>E+mc^2$ it is the negative root: the wave that travels to the right has a negative wave number.

The same velocity follows from the density and current of the transmitted wave. Equation (3) gives

$$
\rho_{\rm tr}=\frac{E-V_0}{mc^2}\,|\tau|^2,\qquad j_{\rm tr}=\frac{\hbar q}{m}\,|\tau|^2=\rho_{\rm tr}\,v_q . \tag{8}
$$

For $V_0>E+mc^2$ a negative density moves to the right, and the current is therefore negative.

### Imaginary or zero $q$

For $|E-V_0|<mc^2$ the roots are $q=\pm i\kappa$, where

$$
\hbar c\,\kappa=\sqrt{m^2c^4-(E-V_0)^2}>0 .
$$

The root $-i\kappa$ gives a solution that grows as $e^{\kappa x}$ and violates P3, so $q=+i\kappa$. At the two boundaries $|E-V_0|=mc^2$ the solutions on the right are a constant and a multiple of $x$. The bounded one is the constant, which is Eq. (6) with $q=0$.

Collecting the cases,

$$
\hbar c\,q=\begin{cases}
+\sqrt{(E-V_0)^2-m^2c^4}, & V_0<E-mc^2,\\[2pt]
i\sqrt{m^2c^4-(E-V_0)^2}, & |E-V_0|\le mc^2,\\[2pt]
-\sqrt{(E-V_0)^2-m^2c^4}, & V_0>E+mc^2 .
\end{cases} \tag{9}
$$

We call the third range the **Klein zone**.

### The same choice from a slow switch-on

Replace $E$ by $E+i\eta$ with a small $\eta>0$. The wave then grows from zero in the distant past as $e^{\eta t/\hbar}$. For real, nonzero $q$, Eq. (7) gives $dq/dE=1/(\hbar v_q)$, so to first order in $\eta$

$$
q\to q+\frac{i\eta}{\hbar v_q},\qquad \left|e^{iqx}\right|\to e^{-\eta x/(\hbar v_q)} .
$$

A response that is fed from the left and vanishes as $x\to+\infty$ thus needs $v_q>0$, which is P4 again. All three lines of Eq. (9) are the limit $\eta\to0^+$ of the single expression

$$
\hbar c\,q=i\sqrt{m^2c^4-(E+i\eta-V_0)^2},
$$

where the square root is taken with positive real part.

## 5. Reflection and transmission coefficients

Continuity of $\psi$ and $\psi'$ at $x=0$, applied to Eq. (6), gives

$$
1+r=\tau,\qquad k\,(1-r)=q\,\tau . \tag{10}
$$

Multiplying the first equation by $k$ and adding the second gives $2k=(k+q)\tau$. For $k+q\ne0$, therefore,

$$
\tau=\frac{2k}{k+q},\qquad r=\tau-1=\frac{k-q}{k+q}. \tag{11}
$$

To find the current on the left, form

$$
\psi^*\psi'=ik\left(1-|r|^2\right)+ik\left(r^*e^{2ikx}-r\,e^{-2ikx}\right).
$$

The last bracket is a number minus its complex conjugate and so is purely imaginary. Multiplied by $ik$ it is real, and it does not contribute to $j$. The current on the left is then the sum of an incident and a reflected part:

$$
j_{\rm in}=\frac{\hbar k}{m},\qquad j_{\rm ref}=-\frac{\hbar k}{m}\,|r|^2 .
$$

On the right the current is given by Eq. (8) when $q$ is real. It vanishes when $q=i\kappa$, because $\psi^*\psi'=-\kappa|\psi|^2$ is then real.

We define the coefficients as signed ratios of currents,

$$
R=-\frac{j_{\rm ref}}{j_{\rm in}}=|r|^2,\qquad T=\frac{j_{\rm tr}}{j_{\rm in}}=\frac{\operatorname{Re}q}{k}\,|\tau|^2 .
$$

For real $q$, Eq. (11) gives

$$
\boxed{\;R=\left(\frac{k-q}{k+q}\right)^2,\qquad T=\frac{4kq}{(k+q)^2}\;} \tag{12}
$$

with $q$ taken from Eq. (9). Since $(k-q)^2+4kq=(k+q)^2$,

$$
R+T=1 \tag{13}
$$

for either sign of $q$. Equation (13) expresses charge conservation. In a stationary state $\partial_t\rho=0$, so $j$ is independent of $x$, and $j_{\rm in}+j_{\rm ref}=j_{\rm tr}$.

## 6. The three ranges of step height

### Low step: $0<V_0<E-mc^2$

Here $mc^2<E-V_0<E$, so Eqs. (5) and (9) give $0<q<k$. Equation (12) then yields $0<R<1$ and $0<T<1$. The transmitted density is positive, and the incident charge is divided between two waves of the same sign of charge.

### Intermediate step: $|E-V_0|\le mc^2$

With $q=i\kappa$, the numerator and denominator of $r$ are complex conjugates:

$$
r=\frac{k-i\kappa}{k+i\kappa}=e^{-2i\arctan(\kappa/k)},\qquad R=1,\qquad T=0 .
$$

The reflection is total. For $\kappa>0$ the field under the step decays as $e^{-\kappa x}$. At the two boundaries, where $\kappa=0$, the amplitudes are $r=1$ and $\tau=2$.

### Klein zone: $V_0>E+mc^2$

Setting $q=-|q|$ in Eq. (12) gives

$$
R=\left(\frac{k+|q|}{k-|q|}\right)^2=1+\frac{4k|q|}{(k-|q|)^2}>1,\qquad
T=-\frac{4k|q|}{(k-|q|)^2}<0 . \tag{14}
$$

Reflection with $R>1$ is called **superradiant**. The excess $R-1$ equals $|T|$, as Eq. (13) requires.

The denominator in Eq. (14) vanishes at one step height. Subtracting the two relations in Eq. (5) gives

$$
\hbar^2c^2\,(k^2-q^2)=V_0\,(2E-V_0),
$$

so $|q|=k$ at $V_0=2E$. This height lies in the Klein zone because $E>mc^2$. There the matching conditions (10) read $1+r=\tau$ and $1-r=-\tau$, whose sum is the contradiction $2=0$. No stationary solution of the form (6) exists at $V_0=2E$, and we exclude this point.

To see how $R$ behaves near it, multiply the numerator and denominator of $r$ by $k-q$:

$$
R=\frac{(\hbar c)^4\,(k-q)^4}{V_0^2\,(V_0-2E)^2}.
$$

As $V_0\to2E$ we have $k-q\to2k$, so $(V_0-2E)^2R\to4(\hbar ck)^4/E^2$. The coefficient $R$ has a double pole.

The rest of the dependence on $V_0$ follows from writing $R=[(1+s)/(1-s)]^2$ with $s=|q|/k$. At fixed $E$, the ratio $s$ increases steadily with $V_0$, starting from zero at the edge of the zone. Hence $R$ rises from 1 at $V_0=E+mc^2$, diverges at $V_0=2E$, and falls towards 1 beyond that. For $V_0\to\infty$ we have $\hbar c|q|/V_0\to1$, and Eq. (14) gives $V_0\,(R-1)\to4\hbar ck$.

### What the other root describes

Taking $q=+|q|$ in the Klein zone also solves Eqs. (4) and (10). By Eq. (11), reversing the sign of $q$ replaces $r$ by $1/r$, so this solution has the reflection coefficient $1/R<1$. By Eq. (7), however, its wave on the right has $v_q<0$. It describes two waves that arrive at the step, one from each side, with amplitudes such that nothing leaves to the right. It violates P4, so the inequality $R>1$ rests on that premise as well as on the field equation.

## 7. Wave packets and the charge balance

Wave packets turn the currents of Eq. (14) into amounts of charge. Let $\psi_E(x)$ be the solution (6) at energy $E$. Let $a(E)$ be a smooth function that vanishes outside a closed interval lying within $mc^2<E<V_0-mc^2$ and not containing $V_0/2$. Because Eq. (1) is linear,

$$
\Psi(x,t)=\int dE\;a(E)\,\psi_E(x)\,e^{-iEt/\hbar}
$$

is a solution. It consists of an incident and a reflected term for $x<0$ and a transmitted term for $x>0$.

On the chosen interval $r$ and $\tau$ are smooth and real, so they add no energy-dependent phase. The phases of the three terms are $kx-Et/\hbar$, $-kx-Et/\hbar$ and $qx-Et/\hbar$. By Eq. (7) they are stationary with respect to $E$ on the lines

$$
x=v_kt,\qquad x=-v_kt,\qquad x=v_qt ,
$$

respectively. Away from the range of these lines, repeated integration by parts in $E$ shows that each term falls off faster than any power of $|x|+|t|$.

For $t\to-\infty$, the first line lies at $x<0$, where the incident term is present. The second lies at $x>0$ and the third at $x<0$, each outside the half-line on which its term is present. The early field is therefore a single packet approaching from the left. For $t\to+\infty$ the situation is reversed: the incident term has vanished, a reflected packet moves to the left, and a transmitted packet moves to the right.

Each of the three terms, continued to the whole line, solves Eq. (1) with a constant potential and has its own conserved integral $N=\int\rho\,dx$. Each packet passes completely through any fixed point. Its $N$ therefore equals $\int j\,dt$ at that point if it moves to the right, and $-\int j\,dt$ if it moves to the left. The time integral is done with

$$
\int dt\;e^{i(E-E')t/\hbar}=2\pi\hbar\,\delta(E-E'),
$$

which removes the cross terms between different energies. With the non-negative weight $w(E)=2\pi\hbar\,|a(E)|^2\,\hbar k/m$, the results are

$$
N_{\rm in}=\int w\,dE,\qquad N_{\rm ref}=\int w\,R\,dE,\qquad N_{\rm tr}=\int w\,T\,dE .
$$

Equations (13) and (14) now give

$$
N_{\rm ref}>N_{\rm in}>0,\qquad N_{\rm tr}<0,\qquad N_{\rm ref}+N_{\rm tr}=N_{\rm in}. \tag{15}
$$

The reflected packet carries more charge than the incident one, and the transmitted packet carries the compensating charge of opposite sign. As the energy interval shrinks to a point, $N_{\rm ref}/N_{\rm in}\to R$ and $N_{\rm tr}/N_{\rm in}\to T$.

## 8. The transmitted wave as an antiparticle

Complex conjugation turns the operator $i\hbar\,\partial_t-V$ into $-(i\hbar\,\partial_t+V)$. The overall sign disappears on squaring, so the conjugate of Eq. (1) is

$$
\left(i\hbar\,\partial_t+V\right)^2\Psi^*=-\hbar^2c^2\,\partial_x^2\Psi^*+m^2c^4\,\Psi^* .
$$

This is the Klein–Gordon equation for mass $m$ and charge $-Q$ in the same electrostatic potential, and we call that particle the antiparticle. Evaluating Eq. (2) with $\Psi^*$ and $-V$ gives the density $-\rho$. A negative density of charge $Q$ is thus a positive density of charge $-Q$.

In the Klein zone the conjugate of the transmitted wave is

$$
\Psi^*=\tau^*\,e^{i|q|x}\,e^{+iEt/\hbar},\qquad x>0 .
$$

It has momentum $+\hbar|q|$, directed along its group velocity, and total energy $\bar E=-E$. The antiparticle's potential energy in this region is $-V_0$, so its kinetic energy is

$$
\bar K=\bar E+V_0-mc^2=V_0-E-mc^2 .
$$

The condition $V_0>E+mc^2$ that defines the Klein zone is the condition $\bar K>0$.

A particle on the left and an antiparticle on the right have total charge zero and total energy $E+\bar E=0$. Their kinetic energies obey

$$
K+\bar K=V_0-2mc^2 . \tag{16}
$$

The step supplies both rest energies and both kinetic energies. Accordingly, the superradiant range $mc^2<E<V_0-mc^2$ exists for $V_0>2mc^2$ and is empty otherwise. Replacing $E$ by $V_0-E$ exchanges $K$ with $\bar K$ and $k$ with $|q|$, which leaves Eq. (14) unchanged.

## 9. Numerical illustration: a spinless electron

Take a model particle of spin 0 with the electron's mass and the charge $Q=-e$, and give it the kinetic energy $K=$ 100 keV. Let the electrostatic potential drop from zero to $-U$ at $x=0$, with $U=$ 2 MV. The step in potential energy is then $V_0=eU=$ 2000 keV.

The rest energy is $mc^2=$ 511.0 keV, so $E=$ 611.0 keV. The Klein zone begins at $E+mc^2=$ 1122.0 keV, and the pole lies at $2E=$ 1222.0 keV. The step is higher than both. The third line of Eq. (9) applies, with $|q|>k$.

| Quantity | Equation | Value |
|---|---|---|
| $\hbar ck$ | (5) | 335.0 keV |
| $\hbar cq$ | (9) | -1291.6 keV |
| $v_k/c$ | (7) | 0.548 |
| $v_q/c$ | (7) | 0.930 |
| $r$ | (11) | −1.70 |
| $\tau$ | (11) | −0.700 |
| $\bar K$ | (16) | 878 keV |

By Eqs. (3) and (8), the ratio of transmitted to incident density is $(E-V_0)\,\tau^2/E=$ -1.115. The ratio of the group velocities is $v_q/v_k=$ 1.696. Their product is the ratio of currents $T$, and it agrees with Eq. (12), which gives

$R=$ 2.891 and $T=$ -1.891, with $R+T=1$.

For a packet narrow in energy, each unit $-e$ of incident charge gives rise to a reflected charge of 2.891 times $-e$, which leaves to the left at 0.548 $c$. A compensating charge of 1.891 times $+e$ travels into the step at 0.930 $c$.